# Equal spacing of the e² multiplets under C3v symmetry

Three equivalent dangling bonds around a vacancy combine, under the point group $C_{3v}$, into one orbital of type $a_1$ and a degenerate pair of type $e$. In several defects of this shape the pair holds two electrons. Placing two electrons in two orbitals of equal energy gives six states, which the electron repulsion separates into a spin triplet $^3A_2$ and the singlets $^1E$ and $^1A_1$. The distances between these levels matter for optical and spin behaviour, and the question is how many independent integrals fix them. To first order the answer is one.

## Setting and assumptions

Let $x(\mathbf r)$ and $y(\mathbf r)$ be real, orthonormal orbitals that form the $e$ pair. Their axes are chosen so that a rotation by $120^\circ$ and one of the mirrors act as

$$C_3:\; x\to cx+sy,\quad y\to -sx+cy,\qquad \sigma:\; x\to x,\quad y\to -y,$$

with $c=-\tfrac12$ and $s=\tfrac{\sqrt3}{2}$. These two operations generate the whole group.

The electrons interact through a function $W(\mathbf r,\mathbf r')$ that is real, symmetric in its arguments, independent of spin, and unchanged when a $C_{3v}$ operation acts on both points. The bare Coulomb repulsion qualifies, and so does a static screened repulsion in a crystal that keeps the symmetry. For real functions $f,g$ write

$$(f|g)=\iint f(\mathbf r)\,W(\mathbf r,\mathbf r')\,g(\mathbf r')\,d^3r\,d^3r' .$$

Here $f$ and $g$ are orbital products. The integrals needed are

$$J_{xx}=(xx|xx),\qquad J_{xy}=(xx|yy),\qquad K=(xy|xy).$$

$K$ is the exchange integral of the real orbitals. First order means that the Hamiltonian is evaluated within the six states of one configuration, with fixed orbitals. Any other occupied shells are completely filled, and spin-orbit and spin-spin coupling are left out.

**Theorem.** Relative to an energy common to all six states,

$$E(^3A_2)=J_{xy}-K,\qquad E(^1E)=J_{xy}+K=J_{xx}-K,\qquad E(^1A_1)=J_{xx}+K,$$

and $J_{xx}-J_{xy}=2K$. Hence

$$E(^1E)-E(^3A_2)=E(^1A_1)-E(^1E)=2K .$$

## Lemma 1: the one-electron energy is common

*A $C_{3v}$-invariant, spin-independent one-electron operator $F$ gives the same energy to all six states and does not couple them.*

*Proof.* The mirror changes the sign of $F_{xy}$ while invariance keeps its value, so $F_{xy}=0$. The rotation then gives

$$F_{xx}=c^2F_{xx}+2cs\,F_{xy}+s^2F_{yy}=\tfrac14F_{xx}+\tfrac34F_{yy},$$

so $F_{xx}=F_{yy}$. Within the pair, $F$ is a number times the unit matrix, and two electrons contribute twice that number in every state. ∎

The kinetic energy and the potential of the nuclei are of this kind. So is the effect of a filled $a_1$ orbital $a$. An $e$ electron is repelled by both $a$ electrons and has exchange with the one of equal spin, which gives the matrix $2(aa|ij)-(ai|aj)$ with $i,j\in\{x,y\}$. Since $a$ is invariant, this matrix belongs to an invariant operator. Other filled shells act in the same way, because a complete shell is invariant as a whole. The splitting therefore comes from $W$ between the two $e$ electrons alone.

## Lemma 2: the symmetry of the pair functions

In a product such as $xy$ of a two-electron function, the first factor belongs to electron 1 and the second to electron 2. The four products combine into

$$\Phi_0=\frac{xy-yx}{\sqrt2},\quad \Phi_1=\frac{xx+yy}{\sqrt2},\quad \Phi_a=\frac{xx-yy}{\sqrt2},\quad \Phi_b=\frac{xy+yx}{\sqrt2}.$$

*$\Phi_0$ has symmetry $A_2$ and belongs to a triplet. $\Phi_1$ has symmetry $A_1$, the pair $\Phi_a,\Phi_b$ has symmetry $E$, and these belong to singlets.*

*Proof.* The total wavefunction changes sign when the electrons are exchanged. The antisymmetric $\Phi_0$ therefore takes the three symmetric spin functions, and each symmetric function takes the one antisymmetric spin function. The count is $3+3=6$, as required.

Under the rotation the products become

$$\begin{aligned}
xx&\to c^2\,xx+cs\,(xy+yx)+s^2\,yy,\\
yy&\to s^2\,xx-cs\,(xy+yx)+c^2\,yy,\\
xy&\to -cs\,xx+c^2\,xy-s^2\,yx+cs\,yy,\\
yx&\to -cs\,xx-s^2\,xy+c^2\,yx+cs\,yy.
\end{aligned}$$

The difference of the last two lines is $(c^2+s^2)(xy-yx)$, so $\Phi_0\to\Phi_0$. The mirror gives $\Phi_0\to-\Phi_0$. Characters $1$ and $-1$ identify $A_2$. The sum of the first two lines is $xx+yy$, which the mirror also preserves, so $\Phi_1$ is $A_1$. The remaining combinations give

$$\Phi_a\to(c^2-s^2)\Phi_a+2cs\,\Phi_b,\qquad \Phi_b\to-2cs\,\Phi_a+(c^2-s^2)\Phi_b .$$

With $c^2-s^2=-\tfrac12$ the character of the rotation is $-1$. The mirror keeps $\Phi_a$ and reverses $\Phi_b$, so its character is $0$. These are the characters of $E$. ∎

## Lemma 3: the identity between the integrals

*$(xx|xx)=(yy|yy)$, $(xx|xy)=(yy|xy)=0$, and $J_{xx}-J_{xy}=2K$.*

*Proof.* Now both factors of a product depend on the same point, so that $xy=yx$. Define the densities

$$T=\tfrac12(xx+yy),\qquad A=\tfrac12(xx-yy),\qquad B=xy .$$

Setting both electrons at one point in the transformations of Lemma 2 gives $T\to T$ and

$$A\to-\tfrac12A-\tfrac{\sqrt3}{2}B,\qquad B\to\tfrac{\sqrt3}{2}A-\tfrac12B,$$

because $2cs=-\tfrac{\sqrt3}{2}$. The densities $A$ and $B$ thus turn into each other, through twice the angle of the orbitals.

Invariance of $W$ means that $(f|g)$ keeps its value when both densities are transformed. The mirror reverses $B$ and keeps $T$ and $A$, so $(T|B)=0$ and $(A|B)=0$. The rotation gives

$$(T|A)=-\tfrac12(T|A)-\tfrac{\sqrt3}{2}(T|B)=-\tfrac12(T|A),$$

so $(T|A)=0$. It also gives

$$(A|A)=\tfrac14(A|A)+\tfrac{\sqrt3}{2}(A|B)+\tfrac34(B|B)=\tfrac14(A|A)+\tfrac34(B|B),$$

so $(A|A)=(B|B)=K$. Now insert $xx=T+A$ and $yy=T-A$, and call $J_0=(T|T)$:

$$\begin{aligned}
(xx|xx)&=J_0+2(T|A)+(A|A)=J_0+K,\\
(yy|yy)&=J_0-2(T|A)+(A|A)=J_0+K,\\
(xx|yy)&=J_0-(A|A)=J_0-K.
\end{aligned}$$

The first and third lines differ by $2K$. Finally $(xx|xy)=(T|B)+(A|B)=0$, and $(yy|xy)=(T|B)-(A|B)=0$. ∎

## Proof of the theorem

By Lemma 1 it remains to find the matrix of $W$ in the functions of Lemma 2. For real orbitals, $\langle ij|W|kl\rangle=(ik|jl)$, since $i,k$ belong to electron 1 and $j,l$ to electron 2. In particular $\langle xy|W|xy\rangle=J_{xy}$, while $\langle xy|W|yx\rangle$ and $\langle xx|W|yy\rangle$ both equal $K$. The diagonal elements are

$$\begin{aligned}
\langle\Phi_0|W|\Phi_0\rangle&=\tfrac12(J_{xy}+J_{xy}-2K)=J_{xy}-K,\\
\langle\Phi_b|W|\Phi_b\rangle&=\tfrac12(J_{xy}+J_{xy}+2K)=J_{xy}+K,\\
\langle\Phi_a|W|\Phi_a\rangle&=\tfrac12(J_{xx}+J_{xx}-2K)=J_{xx}-K,\\
\langle\Phi_1|W|\Phi_1\rangle&=\tfrac12(J_{xx}+J_{xx}+2K)=J_{xx}+K.
\end{aligned}$$

The last two lines use $(yy|yy)=J_{xx}$. The triplet does not couple to singlets, because $W$ does not act on spin. Among the singlets,

$$\langle\Phi_1|W|\Phi_a\rangle=\tfrac12\left[(xx|xx)-K+K-(yy|yy)\right]=0,$$

and the elements between $\Phi_b$ and either $\Phi_1$ or $\Phi_a$ contain only $(xx|xy)$ and $(yy|xy)$, which vanish. The diagonal elements are therefore the first-order energies. Lemma 3 makes those of $\Phi_a$ and $\Phi_b$ equal, as the $E$ symmetry demands. In terms of $J_0$ the levels are

$$J_0-2K,\qquad J_0,\qquad J_0+2K,$$

which is the stated equal spacing. ∎

**Remark 1: order of the levels.** For the Coulomb repulsion $K$ is the self-repulsion of the density $xy$. In Fourier space it is an integral of $|B(\mathbf k)|^2$ with the positive weight $4\pi/k^2$, so $K>0$ and the triplet is lowest at this order. The spatial function $\Phi_0$ vanishes when the electrons meet, which lowers their repulsion.

**Remark 2: which exchange integral.** With $e_\pm=(x\pm iy)/\sqrt2$ the exchange density is $e_+^*e_-=\tfrac12(x-iy)^2=A-iB$. The exchange integral of these orbitals is

$$K_{+-}=(A-iB|A+iB)=(A|A)+(B|B)=2K .$$

The spacing is then one exchange integral, not two. The factor in the theorem belongs to the real orbitals.

**Remark 3: degeneracy alone is not enough.** In $C_{4v}$ a rotation by $90^\circ$ sends $x\to y$, $y\to-x$, hence $A\to-A$ and $B\to-B$. Nothing now links $(A|A)$ to $(B|B)$. The four energy expressions survive, but $J_{xx}-K$ and $J_{xy}+K$ separate. As a test, take hydrogen 1s functions (STO-3G) on the corners of a square, 0.2 nm from its centre, with $x$ and $y$ each built on one diagonal and no screening. Then $(A|A)=\tfrac12(J_{xx}-J_{xy})=3.64$ eV, whereas $K=0.0023$ eV, because $x$ and $y$ hardly overlap. Four distinct levels result.

## Worked example: three carbon dangling bonds

The parameters lie in the regime of the neutral axial divacancy in 4H-SiC. Three carbon atoms stand 0.19 nm from the centre of a silicon vacancy and 0.310 nm from each other. Each carries an sp³ hybrid $h_i$ pointing to the centre, built from STO-3G functions; two hybrids overlap by 0.036. Up to normalization,

$$a\propto h_1+h_2+h_3,\qquad x\propto 2h_1-h_2-h_3,\qquad y\propto h_2-h_3 .$$

The interaction is $W=1/(\epsilon|\mathbf r-\mathbf r'|)$ in atomic units, with a uniform electronic screening $\epsilon=6.5$. The unscreened exchange integral is 2.466 eV, so $K=2.466/6.5=0.379$ eV. The Coulomb integrals are $J_{xx}=2.033$ eV and $J_{xy}=1.274$ eV. Their difference, 0.759 eV, equals $2K$. The levels are

$$\begin{aligned}
E(^3A_2)&=1.274-0.379=0.895\ \text{eV},\\
E(^1E)&=1.274+0.379=1.654\ \text{eV},\\
E(^1A_1)&=2.033+0.379=2.413\ \text{eV},
\end{aligned}$$

where the last digits follow from unrounded integrals. The spacing is 0.759 eV, or 0.0279 hartree. These digits belong to the STO-3G functions. Two other minimal sets for carbon, MINAO and ANO, give $K=0.33$ and $0.35$ eV, which is 13% and 8% lower (the hybrid overlap rises to 0.12 and 0.10), and the levels stay equally spaced. Diagonalizing the interaction in the six states gives the same energies, with degeneracies 3, 2 and 1.

**Remark 4: why $K$ depends on short distances.** Neglect all products of hybrids on different atoms. Then $xy\approx(h_3^2-h_2^2)/\sqrt{12}$. With $U=(h_i^2|h_i^2)$ and $V=(h_i^2|h_j^2)$ for $i\neq j$,

$$K\approx\tfrac1{12}(U+U-2V)=\tfrac16(U-V).$$

The spacing measures how much more two electrons repel on one atom than on two. A dielectric screens poorly at short distance, which uniform $\epsilon$ ignores. To size this, add $(1-1/\epsilon)\,\mathrm{erfc}(r/\lambda)/r$ to $W$, with $r=|\mathbf r-\mathbf r'|$ and $\lambda=0.08$ nm, at fixed orbitals. This range is well below the distance between the atoms, so the estimate above suggests that mainly $U$ grows. The result is $K=1.30$ eV and a spacing of 2.60 eV, 3.4 times the former value. The factor depends on the assumed range: it is 2.3 for $\lambda=0.05$ nm and 4.5 for $\lambda=0.12$ nm. The levels remain equally spaced, since the new $W$ has the same symmetry, but their scale is very sensitive to the screening.

**Remark 5: mixing with other configurations.** Let four electrons occupy $a,x,y$. The configuration $a^2e^2$ can mix with $ae^3$, which contains $^3E$ and $^1E$, and with $e^4$, which is $^1A_1$. There is no second $^3A_2$, so in this space the triplet does not move. The $^1A_1$ state couples to $e^4$ by moving both $a$ electrons into the empty $e$ orbital. Each of its two parts contributes $K_{ae}=(ax|ax)=(ay|ay)$, so the coupling has magnitude $2K_{ae}/\sqrt2=\sqrt2K_{ae}$. If $D$ is the distance to $e^4$, second-order theory gives a shift of $-2K_{ae}^2/D$. The $^1E$ shift is likewise a squared coupling over an energy distance. Lowering the $a$ orbital makes these distances grow, so both shifts vanish for a large orbital gap and the theorem is recovered. With integrals held fixed, raising the triplet excitation $^3A_2\to{}^3E$ from 200 to 400 eV reduces the shifts by factors of 1.996 and 2.002.

At a realistic gap the mixing is large. Take a vertical triplet excitation of 1.3 eV and uniform screening. Full diagonalization in the three orbitals lowers $^1E$ by 0.451 eV and $^1A_1$ by 0.473 eV, and the weight of $a^2e^2$ falls to 0.845 and 0.827. The gaps become

$$0.759-0.451=0.308\ \text{eV},\qquad 0.759-0.473+0.451=0.737\ \text{eV}.$$

The lower gap loses 59% of its first-order value. The upper one changes little because the two singlets happen to shift by similar amounts. With MINAO and ANO the lower gap is 0.305 and 0.308 eV, a loss of 54% and 56%, and the upper gap is 0.685 and 0.711 eV. Equal spacing is thus a property of the single configuration, not a forecast of the measured levels.

**Remark 6: lower symmetry.** Let a distortion split the orbital energies by $\delta$, with $x$ at $+\delta/2$ and $y$ at $-\delta/2$, the integrals being held fixed. The product $xx$ moves by $+\delta$, $yy$ by $-\delta$, and $xy$ stays. This couples $\Phi_1$ and $\Phi_a$ by $\tfrac12[\delta-(-\delta)]=\delta$. Their matrix and its eigenvalues are

$$\begin{pmatrix}J_{xx}+K&\delta\\ \delta&J_{xx}-K\end{pmatrix},\qquad E_\pm=J_{xx}\pm\sqrt{K^2+\delta^2}.$$

For $\delta\ll K$ the shifts are about $\pm\delta^2/(2K)$. With $\delta=0.1$ eV the square root is 0.392 eV, and the outer singlets move by 13 meV. In the opposite limit $E_-$ tends to $J_{xx}-\delta$, both electrons sitting in the lower orbital. This singlet passes below the triplet, which lies at $J_{xx}-3K$, when $\sqrt{K^2+\delta^2}>3K$, that is $\delta>2\sqrt2\,K\approx1.07$ eV here. This threshold holds within the single configuration. With the mixing of Remark 5, and the $a$ orbital placed to give the 1.3 eV excitation at $\delta=0$, the crossing comes already near 0.61 eV. If $y$ is raised instead of $x$, it comes near 0.69 eV, because the mixing with $a$ makes the two signs of the distortion inequivalent. MINAO and ANO lower these two values by up to 0.05 eV. Both assume that the distortion only splits $x$ and $y$. A distortion of this symmetry also couples $a$ to $x$ through a one-electron term, which is $\delta/\sqrt2$ when the energy of $h_1$ alone is shifted and the hybrid overlap is neglected. With that term the crossing for raised $x$ moves to about 1.3 eV, while that for raised $y$ stays near 0.69 eV, so the position of the crossing depends on the form of the distortion.

## The model beside the real defect

The neutral axial divacancy has a triplet ground state and a triplet optical transition near 1.1 eV, a rough figure that motivates the 1.3 eV used for the vertical excitation. The distance of 0.19 nm is roughly the Si–C bond length, and 6.5 is a rough optical dielectric constant of SiC. Real defects break the assumption of a single configuration, which alone moves the lower gap from 0.76 to 0.31 eV in this model. They also break uniform screening, which in the estimates of Remark 4 raises the spacing by a factor between 2.3 and 4.5. That factor applies to the first-order spacing, and the two results cannot simply be combined: with both effects in the model, $\lambda=0.08$ nm and the triplet excitation kept at 1.3 eV, the lower gap is 0.41 eV (0.44 and 0.43 eV with MINAO and ANO). Basal divacancies lack the threefold axis. Remark 6 shows how a splitting of the orbital energies acts there, but the relations between the integrals, which it keeps, then hold only approximately, and the one-electron coupling of $a$ to $x$ no longer vanishes. The model further omits lattice relaxation, the dangling bonds on the silicon side and all band states. At 300 K the thermal energy is 26 meV, one twelfth of the mixed gap of 0.31 eV, so thermal occupation of the singlets is negligible in the model with uniform screening. The main values of the STO-3G model are in the numerical output.

## Values computed for the example and the checks

```
Input carbon-vacancy distance: 0.19 nm
Carbon-carbon distance: 0.310 nm
Input uniform screening constant: 6.5 (no unit)
Input triplet excitation 3A2-3E: 1.30 eV
Overlap of two dangling bonds: 0.0362 (no unit)
Unscreened K: 2.4662 eV
Screened Jxx: 2.0332 eV
Screened Jxy: 1.2744 eV
Screened K: 0.3794 eV
Jxx - Jxy: 0.7588 eV
Spacing 2K: 0.7588 eV = 0.02789 hartree
First-order E(3A2): 0.8950 eV
First-order E(1E): 1.6538 eV
First-order E(1A1): 2.4127 eV
Exchange integral of complex orbitals: 0.7588 eV
Square C4v pair, unscreened (Jxx-Jxy)/2: 3.6365 eV
Square C4v pair, unscreened K: 0.0023 eV
Mixing shift of 3A2: 0.0000 eV
Weight of a1^2 e^2 in 3A2: 1.000 (no unit)
Mixing shift of 1E: -0.4510 eV
Weight of a1^2 e^2 in 1E: 0.845 (no unit)
Mixing shift of 1A1: -0.4729 eV
Weight of a1^2 e^2 in 1A1: 0.827 (no unit)
Gap 1E-3A2 with mixing: 0.3078 eV
Gap 1A1-1E with mixing: 0.7370 eV
1E shift ratio, triplet gap 200 to 400 eV: 1.996
1A1 shift ratio, triplet gap 200 to 400 eV: 2.002
Input screening length: 0.08 nm
K with weaker short-range screening: 1.2994 eV
Spacing 2K with that screening: 2.5987 eV
Input splitting of the e pair: 0.10 eV
Shift of outer singlets by it: 12.96 meV
Input temperature: 300 K
Thermal energy kT: 25.85 meV
```
